Collision model for a ¹³C spin and an NV electron spin: the reused ancilla

The attempt in section 2 is wrong. It couples a nuclear spin to the same electron spin again and again, leaves out the repolarisation, and still claims a Markovian master equation.

1. Model and conventions

The system is a ¹³C nuclear spin in diamond, and the ancilla A is a pair of levels of a nitrogen-vacancy (NV) electron spin. We model both as qubits with lower state |0⟩, upper state |1⟩ and the same splitting ħω. The nucleus stands first in kets and tensor products. With σ₊ = |1⟩⟨0| and σ₋ = |0⟩⟨1|, the coupling is

V = ħgX,  X = σ₊⊗σ₋ + σ₋⊗σ₊.

We assume no other coupling or relaxation during contact. On resonance V commutes with the free Hamiltonian. In the interaction picture, used throughout, a collision of duration τ is therefore U = exp(−iθX) with θ = gτ. It leaves |00⟩ and |11⟩ unchanged and sends

|10⟩ → cos θ |10⟩ − i sin θ |01⟩,
|01⟩ → cos θ |01⟩ − i sin θ |10⟩.

The joint state is χ. The nuclear state ρ = Tr_A χ has excited population n = ⟨1|ρ|1⟩ and coherence c = ⟨1|ρ|0⟩. The ancilla's excited population is q. Repolarisation is modelled as the reset

χ → ρ⊗η,  η = (1−p)|0⟩⟨0| + p|1⟩⟨1|,  0 < p < ½.

The ancilla temperature T_A is defined by p/(1−p) = exp(−ħω/(k_B T_A)). Each run starts in ρ₀⊗η, and t = Nτ is the contact time of N collisions. The collision limit is τ → 0 at fixed t and fixed γ = g²τ, so that θ² = γτ → 0.

In the product state ρ⊗η the weights of |10⟩ and |01⟩ are n(1−p) and (1−n)p, which differ by n − p. One collision, at any angle θ, then gives

n′ = n − (n−p) sin²θ,  c′ = c cos θ.  (1)

We call the evolution Markovian if the later ρ follows from the present ρ through a map that is the same for all initial states. We write D[L]ρ = LρL† − ½(L†Lρ + ρL†L).

2. The wrong attempt

Polarise the electron once, then run N collisions without a reset.

Line W1. Expand one collision on ρ⊗η in powers of θ. The first-order term vanishes because Tr(σ₊η) = Tr(σ₋η) = 0. The second-order term is −½θ² Tr_A[X,[X,ρ⊗η]]. With Tr(σ₋σ₊η) = 1−p and Tr(σ₊σ₋η) = p,

ρ′ − ρ = θ²((1−p)D[σ₋]ρ + pD[σ₊]ρ) + O(θ⁴).

There is no third-order term, since (1) is even in θ.

Line W2. "A collision changes q by (n−p) sin²θ, which vanishes in the collision limit. So the joint state before each collision can be taken as ρ⊗η, even without a reset."

Line W3. "Apply W1 at each step, divide by τ and take the limit: dρ/dt = γ(1−p)D[σ₋]ρ + γpD[σ₊]ρ."

Line W4. "Hence n(t) = p + (n₀−p) exp(−γt). One polarisation of the electron brings the nucleus to T_A and keeps it there." This answer is wrong.

3. The symptom

X commutes with the total number of excitations, so without a reset n + q stays at n₀ + p. The attempt holds q at p while n tends to p, which takes the sum to 2p. For n₀ ≠ p it breaks a conservation law of its own Hamiltonian.

The run without resets can be solved directly. Since Uᴺ = exp(−iNθX), the N collisions form one long collision of angle gt. Equation (1) gives, at any contact time,

n(t) = p + (n₀−p) cos²(gt),  c(t) = c₀ cos(gt).  (2)

At gt = π/2 the nucleus is in the state η, whatever ρ₀ was. At gt = π its population is back at n₀. No map acting on ρ alone can send the single state η to different states for different n₀, so the evolution is not Markovian.

The collision limit fails too. The phase gt = t√(γ/τ) grows without bound as τ → 0, so for t > 0 and n₀ ≠ p the population in (2) has no limit.

4. The faulty line

The fault is W2. Line W1 is correct for a product input, but a collision leaves the two spins correlated. Define y = Im⟨10|χ|01⟩, which is zero in ρ⊗η. Applying U to a general joint state gives

n′ = n − (n−q) sin²θ − y sin 2θ,
q′ = q + (n−q) sin²θ + y sin 2θ,
y′ = ½(n−q) sin 2θ + y cos 2θ.  (3)

The first collision changes q at order θ², but it creates y = ½(n₀−p) sin 2θ, which is of order θ. In the second collision the term −y sin 2θ contributes −2(n₀−p)θ² at leading order, twice the term that the attempt keeps. Two collisions thus lower n by 4(n₀−p)θ² at leading order, where the attempt has 2(n₀−p)θ².

Updating q while still setting y = 0 does not repair this. The difference n − q would shrink by a factor cos 2θ per step, and the collision limit would give

n(t) = ½(n₀+p) + ½(n₀−p) exp(−2γt).

This conserves n + q but misses the return to n₀ in (2). A Markovian derivation has to deal with the correlation as well as the ancilla population.

5. The mended derivation

Reset the electron after each collision. The reset restores q = p and y = 0 and leaves ρ unchanged, so the same electron acts as a fresh ancilla. The input to each collision is now ρ⊗η by construction, and (1) can be iterated. For 0 < θ < π/2, at t = Nτ,

n(t) = p + (n₀−p) exp(−Γt),  c(t) = c₀ exp(−Γt/2),
Γ = −ln(cos²θ)/τ = γ(1 + θ²/6 + O(θ⁴)).  (4)

In the collision limit Γ → γ, so dn/dt = −γ(n−p) and dc/dt = −γc/2. These are the matrix elements of

dρ/dt = γ(1−p)D[σ₋]ρ + γpD[σ₊]ρ.  (5)

The downward rate is γ(1−p) and the upward rate is γp. By (4) each initial state relaxes to η. Because the two splittings are equal, η is the nuclear Gibbs state at T_A.

The premises of (5) are resonant exchange, a diagonal ancilla state, a reset between collisions that leaves ρ unchanged, and the collision limit. Line W3 has the same form but was claimed for a run that lacks the reset.

If the reset comes after every M collisions, each block is one collision of angle Mθ and duration Mτ. For Mθ < π/2, equation (4) then holds at the reset times with the rate

Γ_M = −ln(cos²(Mθ))/(Mτ).  (6)

At fixed M this tends to Mγ in the collision limit. The nucleus still reaches T_A, but the rate γ is too small by a factor M.

6. Size of the error

We assume the model parameters g/2π = 20 kHz, τ = 500 ns, ω/2π = 500 kHz and p = 0.05, so the results below are those of the model. They give θ = 0.0628, 1/γ = 0.127 ms and T_A = 8.15 × 10⁻⁶ K.

The nucleus starts unpolarised, with n₀ = ½. Its polarisation is P = 1 − 2n, and that of a fresh ancilla is P_A = 1 − 2p = 0.90. The three predictions are:

Wrong claim, from W4: P = P_A(1 − exp(−γt)).
No reset, from (2): P = P_A sin²(gt).
Reset after each collision, from (4): P = P_A(1 − exp(−Γt)).

N | t (ms) | wrong claim | no reset | reset each time
2 | 0.0010 | 0.0071 | 0.0141 | 0.0071
25 | 0.0125 | 0.0846 | 0.9000 | 0.0846
50 | 0.0250 | 0.1612 | 0 | 0.1613
1000 | 0.5000 | 0.8826 | 0 | 0.8827

After 25 collisions without a reset the spins have swapped populations, and the wrong claim is too low by a factor of 10.6. After 1000 collisions it predicts P = 0.883, while the nucleus is back at zero polarisation. Averaged over a period, the polarisation without resets is P_A/2 = 0.45, half the claimed final value.

With a reset after every 5 collisions, (6) gives a rate of 5.08 γ. With a reset after each collision, Γ exceeds γ by 0.066 %, which is the error in the rate of (5) at this τ.